**Clamp layers and the frequencies of a taut beam**

A clamped beam of length \(L\), thickness \(h\), Young's modulus \(E\) and tensile stress \(\sigma\) has low-mode frequencies above the string values by the fraction \(2l/L\) at leading order, where \(l=h\sqrt{E/(12\sigma)}\). The program diagonalizes the beam energy in a Legendre basis and asserts that the first 20 frequencies agree with the characteristic equation to a relative \(10^{-8}\). It also asserts the leading law and the second-order coefficients for modes 1 to 3 at \(l/L=0.001\), the matched mode shape, the apparent node, the bending share of the energy and the pinned-end frequencies. Further assertions cover the stress error of the string formula, the ratio of modes 10 and 1, the node shift due to shear and the frequency shift due to stretching. For the example, \(l=456.4\) nm and \(2l/L=0.913\) %, while the computed rise is 0.932 % for mode 1 and 1.956 % for mode 10. Wide-ribbon stiffening, rotary inertia, warming, air and undercut are estimated from simple formulas and printed, not tested. The air estimate assumes ideal flow; for this narrow ribbon at 1 atm, viscous flow lowers the first frequency by about 1 %, which roughly cancels the clamp rise. Elastic deformation of the supports is not included and can lower the first frequency by a further 0.1 to 0.2 %.

## Verification by program

```python
# RESULT UNDER TEST
# A clamped beam under tensile stress sigma has frequencies
#   f_n = n c/(2L) * [1 + 2 eps + (4 + n^2 pi^2/2) eps^2 + ...],
# with c = sqrt(sigma/rho), eps = l/L, l = h sqrt(E/(12 sigma)).
# h: thickness, L: length, E: Young's modulus, rho: density, n: mode number.
# Scaled beam equation (length L = 1): eps^2 w'''' - w'' = kappa^2 w,
# where kappa = 2 pi f L/c, so an ideal string has kappa = n pi.
# Reference: diagonalization of the beam energy in a Legendre basis.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh
from scipy.optimize import brentq


def gram(coefs):
    """Overlap integrals on [-1, 1] of functions given by Legendre columns."""
    weights = 2.0 / (2.0 * np.arange(coefs.shape[0]) + 1.0)
    return coefs.T @ (coefs * weights[:, None])


def beam_modes(eps, size=200, clamped=True, count=25):
    """Lowest kappa, with Legendre series of shape and slope of mode 1,
    and the bending share of the elastic energy of mode 1."""
    # Curvatures orthogonal to 1 and x integrate to w = w' = 0 at both ends.
    first = 2 if clamped else 0
    degree = np.arange(size + 2)
    curvature = np.diag(np.sqrt((2 * degree + 1) / 2.0))[:, first:]
    slope = leg.legint(curvature, lbnd=-1)
    shape = leg.legint(slope, lbnd=-1)
    end_value = shape.sum(axis=0)
    slope[0] -= end_value / 2
    shape[0] -= end_value / 2
    shape[1] -= end_value / 2
    bending = 16 * eps**2 * gram(curvature)
    stiffness = bending + 4 * gram(slope)
    inverse_squares, vectors = eigh(gram(shape), stiffness)
    kappa = 1 / np.sqrt(inverse_squares[::-1][:count])
    v = vectors[:, -1]
    share = (v @ bending @ v) / (v @ stiffness @ v)
    return kappa, shape @ v, 2 * (slope @ v), share


def characteristic_kappa(n, eps):
    """Root of k = n pi + 2 atan(k/q), q^2 = k^2 + 1/eps^2."""
    def mismatch(k):
        return k - n * np.pi - 2 * np.arctan(k / np.sqrt(k**2 + eps**-2))
    k = brentq(mismatch, n * np.pi, (n + 1) * np.pi, xtol=1e-13)
    return k * np.sqrt(1 + (eps * k)**2)


# ---- Example: round model parameters ----
h, L, width = 100 * const.nano, 100 * const.micro, 1 * const.micro
E, sigma, rho, poisson = 250 * const.giga, 1 * const.giga, 3100.0, 0.23
layer = h * np.sqrt(E / (12 * sigma))
eps = layer / L
speed = np.sqrt(sigma / rho)
print(f"thickness h = {h/const.nano:.0f} nm, length L = {L/const.micro:.0f} um, "
      f"width = {width/const.micro:.0f} um")
print(f"E = {E/const.giga:.0f} GPa, sigma = {sigma/const.giga:.1f} GPa, "
      f"rho = {rho:.0f} kg/m^3, Poisson ratio = {poisson:.2f}")
print(f"string wave speed c = {speed:.1f} m/s")
print(f"clamp layer width l = {layer/const.nano:.1f} nm")
print(f"eps = l/L = {eps:.6f}; predicted rise 2l/L = {200*eps:.4f} %")

kappa, shape, slope, bending_share = beam_modes(eps)
kappa_small = beam_modes(eps, size=100)[0]
basis_shift = np.max(np.abs(kappa_small[:20] / kappa[:20] - 1))
assert basis_shift < 1e-8
print(f"largest relative shift, basis 100 to 200, modes 1-20 = {basis_shift:.1e}")

# ---- Frequencies against the characteristic equation and the expansion ----
for n in range(1, 21):
    assert abs(kappa[n - 1] / characteristic_kappa(n, eps) - 1) < 1e-8
print("n | string MHz | clamped MHz | rise % | second-order formula %")
for n in (1, 2, 3, 5, 10, 20):
    f_string = n * speed / (2 * L)
    f_beam = kappa[n - 1] * speed / (2 * np.pi * L)
    rise = f_beam / f_string - 1
    second = 2 * eps + (4 + n**2 * np.pi**2 / 2) * eps**2
    print(f"{n:2d} | {f_string/1e6:.5f} | {f_beam/1e6:.5f} | "
          f"{100*rise:.4f} | {100*second:.4f}")
print(f"mode number where n-dependent term equals 2l/L = "
      f"{2/(np.pi*np.sqrt(eps)):.2f}")

# ---- Limit eps -> 0: leading law and second-order coefficient ----
print("eps | rise/(2 eps) for n = 1, 2, 3")
for trial in (0.004, 0.002, 0.001):
    trial_kappa, _, _, trial_share = beam_modes(trial)
    modes = np.arange(1, 4)
    rises = trial_kappa[:3] / (modes * np.pi) - 1
    print(f"{trial:.3f} | " + ", ".join(f"{r/(2*trial):.5f}" for r in rises))
coefficients = (rises - 2 * trial) / trial**2
expected = 4 + modes**2 * np.pi**2 / 2
assert np.all(np.abs(rises / (2 * trial) - 1) < 0.03)
# At eps = 0.001 the next order changes these coefficients by under 1 %.
assert np.all(np.abs(coefficients / expected - 1) < 0.01)
assert abs(trial_share / (2 * trial) - 1) < 0.01
for n in modes:
    print(f"second-order coefficient n={n}: diagonalized "
          f"{coefficients[n-1]:.3f}, formula {expected[n-1]:.3f}")

# ---- Mode shape: displaced node and exponential clamp layer ----
x = np.linspace(0, 0.5, 2001)
numeric = leg.legval(2 * x - 1, shape)
numeric = numeric / numeric[-1]
k_matched = np.pi / (1 - 2 * eps)
composite = np.sin(k_matched * (x - eps)) + k_matched * eps * np.exp(-x / eps)
composite = composite / composite[-1]
composite_error = np.max(np.abs(numeric - composite))
string_error = np.max(np.abs(numeric - np.sin(np.pi * x)))
assert composite_error < (np.pi * eps)**2
assert string_error > 10 * composite_error
k_outer = np.sqrt((np.sqrt(1 + 4 * eps**2 * kappa[0]**2) - 1) / (2 * eps**2))
x_probe = 0.15
ratio = leg.legval(2*x_probe - 1, shape) / leg.legval(2*x_probe - 1, slope)
node = x_probe - np.arctan(k_outer * ratio) / k_outer
assert abs(node / eps - 1) < 1e-3
print(f"extrapolated node of outer solution / l = {node/eps:.5f}")
print(f"largest shape error / midpoint: matched {composite_error:.1e}, "
      f"bare string {string_error:.1e}")

# ---- Energy share, pinned ends, and what a measurement would infer ----
print(f"bending share of elastic energy, mode 1 = {100*bending_share:.4f} %")
pinned = beam_modes(eps, clamped=False)[0]
for n in range(1, 11):
    exact_pinned = n * np.pi * np.sqrt(1 + (n * np.pi * eps)**2)
    assert abs(pinned[n - 1] / exact_pinned - 1) < 1e-8
print(f"rise of mode 1 with pinned ends = {100*(pinned[0]/np.pi-1):.5f} %")
f1 = kappa[0] * speed / (2 * np.pi * L)
apparent_stress = rho * (2 * L * f1)**2
stress_error = apparent_stress / sigma - 1
assert abs(stress_error / (4 * eps) - 1) < 0.05
print(f"stress inferred by string formula = {apparent_stress/const.giga:.5f} GPa, "
      f"error {100*stress_error:.3f} %")
inharmonic = kappa[9] / (10 * kappa[0]) - 1
inharmonic_formula = 99 * np.pi**2 * eps**2 / 2
assert abs(inharmonic / inharmonic_formula - 1) < 0.05
print(f"f10/(10 f1) - 1 = {100*inharmonic:.4f} %, "
      f"leading formula {100*inharmonic_formula:.4f} %")

# ---- Sizes of neglected effects ----
plate_change = 1 / np.sqrt(1 - poisson**2) - 1
print(f"wide-ribbon stiffening, upper bound: l grows {100*plate_change:.2f} %, "
      f"f1 by {200*eps*plate_change:.4f} %")

# Shear beam near a clamp: lengths in l, tension and far slope equal to one.
shear_modulus = E / (2 * (1 + poisson))
shear_ratio = sigma / (5 / 6 * shear_modulus)


def shear_layer(position, state):
    rotation, moment = state[1], state[2]
    gradient = (shear_ratio + rotation) / (1 + shear_ratio)
    return np.vstack((gradient, moment, -(gradient - rotation) / shear_ratio))


far = 20.0
mesh = np.linspace(0, far, 401)
guess = np.vstack((mesh - 1 + np.exp(-mesh), 1 - np.exp(-mesh), np.exp(-mesh)))
solution = solve_bvp(shear_layer,
                     lambda a, b: np.array([a[0], a[1], b[2]]),
                     mesh, guess, tol=1e-8, max_nodes=20000)
assert solution.success
shear_offset = far - solution.sol(far)[0]
assert abs(shear_offset - 1 / np.sqrt(1 + shear_ratio)) < 1e-6
print(f"shear: sigma/(5G/6) = {shear_ratio:.5f}, node offset / l = "
      f"{shear_offset:.5f}, f1 by {200*eps*(shear_offset-1):.4f} %")

rotary = -(np.pi * h / L)**2 / 24
print(f"rotary inertia: f1 by {100*rotary:.1e} %")

# Stretching: stress grows by E * mean(w'^2)/2 at displacement amplitude a.
amplitude = 10 * const.nano
mean_square_slope = quad(lambda s: (np.pi * np.cos(np.pi * s))**2, 0, 1)[0]
hardening = E / sigma * mean_square_slope / 2 * (amplitude / L)**2
period = 2 / np.pi * quad(
    lambda t: 1 / np.sqrt(1 + hardening / 2 * (1 + np.sin(t)**2)),
    0, np.pi / 2, epsabs=1e-13, epsrel=1e-13)[0]
amplitude_shift = 1 / period - 1
amplitude_formula = 3 * np.pi**2 * E * amplitude**2 / (32 * sigma * L**2)
assert abs(amplitude_shift / amplitude_formula - 1) < 1e-3
print(f"stretching at amplitude {amplitude/const.nano:.0f} nm: "
      f"f1 by {100*amplitude_shift:.1e} %")

mismatch_expansion, warming = 1e-6, 10.0
thermal = E * mismatch_expansion * warming / (2 * sigma)
print(f"temperature change {warming:.0f} K, expansion mismatch "
      f"{mismatch_expansion:.0e} /K: |f1 shift| {100*thermal:.3f} %")

room_temperature, air_molar_mass = 300.0, 0.029
air_density = const.atm * air_molar_mass / (const.R * room_temperature)
air_mass = np.pi * air_density * width / (4 * rho * h)
print(f"air at 1 atm, {room_temperature:.0f} K, ideal flow only (viscous shift is several times larger): "
      f"f1 by {-50*air_mass:.3f} %")

undercut = 100 * const.nano
print(f"undercut {undercut/const.nano:.0f} nm per clamp, upper bound: "
      f"f1 by {-200*undercut/L:.3f} %")

print("checks complete")
```

Output:

```
thickness h = 100 nm, length L = 100 um, width = 1 um
E = 250 GPa, sigma = 1.0 GPa, rho = 3100 kg/m^3, Poisson ratio = 0.23
string wave speed c = 568.0 m/s
clamp layer width l = 456.4 nm
eps = l/L = 0.004564; predicted rise 2l/L = 0.9129 %
largest relative shift, basis 100 to 200, modes 1-20 = 2.2e-16
n | string MHz | clamped MHz | rise % | second-order formula %
 1 | 2.83981 | 2.86627 | 0.9317 | 0.9315
 2 | 5.67962 | 5.73431 | 0.9629 | 0.9623
 3 | 8.51943 | 8.60589 | 1.0149 | 1.0137
 5 | 14.19905 | 14.36675 | 1.1811 | 1.1782
10 | 28.39809 | 28.95364 | 1.9563 | 1.9493
20 | 56.79618 | 59.63466 | 4.9977 | 5.0335
mode number where n-dependent term equals 2l/L = 9.42
eps | rise/(2 eps) for n = 1, 2, 3
0.004 | 1.01804, 1.04796, 1.09780
0.002 | 1.00898, 1.02386, 1.04866
0.001 | 1.00448, 1.01190, 1.02427
second-order coefficient n=1: diagonalized 8.956, formula 8.935
second-order coefficient n=2: diagonalized 23.800, formula 23.739
second-order coefficient n=3: diagonalized 48.539, formula 48.413
extrapolated node of outer solution / l = 0.99983
largest shape error / midpoint: matched 2.4e-06, bare string 1.4e-02
bending share of elastic energy, mode 1 = 0.9419 %
rise of mode 1 with pinned ends = 0.01028 %
stress inferred by string formula = 1.01872 GPa, error 1.872 %
f10/(10 f1) - 1 = 1.0151 %, leading formula 1.0178 %
wide-ribbon stiffening, upper bound: l grows 2.75 %, f1 by 0.0251 %
shear: sigma/(5G/6) = 0.01181, node offset / l = 0.99415, f1 by -0.0053 %
rotary inertia: f1 by -4.1e-05 %
stretching at amplitude 10 nm: f1 by 2.3e-04 %
temperature change 10 K, expansion mismatch 1e-06 /K: |f1 shift| 0.125 %
air at 1 atm, 300 K, ideal flow only (viscous shift is several times larger): f1 by -0.149 %
undercut 100 nm per clamp, upper bound: f1 by -0.200 %
checks complete
```
